# The integer part of a quantum defect and the zero-energy phase: verification in Python

```python
# Integer part of the single-channel quantum defect (Hartree atomic units).
# V(r) = -1/r - lam (Z-1)(1-r/r0)^2/r for r<r0, -1/r outside.  nu = (-2E)^(-1/2),
# n = n_r+l+1 (n_r radial nodes), mu = lim (n - nu_n).  Under test:
#  * pi*mu = delta, phase from delta' = -pi Vs (f cos d - g sin d)^2, delta(0)=0, with
#    f,g = sqrt(2r) J,Y_{2l+1}(sqrt(8r)) the zero-energy Coulomb pair;
#  * node excess over hydrogen just beyond a node of f, and level excess just above
#    an integer nu, equal floor(mu); just below they equal floor(mu)+1;
#  * two potentials with mu differing by 1 have high levels that nearly coincide,
#    with a gap in nu that falls as nu^-2;
#  * delta(k->0) = pi*mu on the branch continuous in k that vanishes at large k.
import numpy as np
import mpmath as mp
from scipy.special import jv, yv, jvp, yvp, jn_zeros, factorial
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

HARTREE_EV = physical_constants['Hartree energy in eV'][0]
Z, R0, NLEV, pi = 20.0, 2.0, 20, np.pi

def r_vs(r, lam):
    return -lam*(Z-1)*np.clip(1-r/R0, 0, None)**2

def fg(l, r):
    x = np.sqrt(8*r)
    return 0.5*x*jv(2*l+1, x), 0.5*x*yv(2*l+1, x)

def mu_phase(l, lam):
    r1 = 1e-5
    d1 = pi*lam*(Z-1)*(2*r1)**(2*l+2)/(factorial(2*l+1)**2*(2*l+2))
    def rhs(s, d):
        r = np.exp(s)
        f, g = fg(l, r)
        return [-pi*r_vs(r, lam)*(f*np.cos(d[0])-g*np.sin(d[0]))**2]
    sol = solve_ivp(rhs, (np.log(r1), np.log(R0)), [d1], method='DOP853',
                    rtol=1e-10, atol=1e-45)
    assert sol.success
    return sol.y[0, -1]/pi

def levels(l, lam):
    # finite volumes in x = sqrt(r), u = x^(2l+2) y, Richardson extrapolation in h
    out, p2 = [], 4*l+3
    for h in (0.004, 0.002):
        n = int(round(40/h))
        x, xe = (np.arange(n)+0.5)*h, np.arange(n+1)*h
        a, m = xe**p2/h**2, 8*x**(p2+2)
        d = (a[:-1]+a[1:])/m + (-1+r_vs(x*x, lam))/(x*x)
        e = -a[1:-1]/(np.sqrt(m[:-1])*np.sqrt(m[1:]))
        out.append(eigh_tridiagonal(d, e, eigvals_only=True, select='i',
                   select_range=(0, NLEV-1), tol=1e-13, lapack_driver='stebz'))
    return (4*out[1]-out[0])/3

def outward(l, lam, E, R, N=20000):
    # RK4 for the regular solution on r = R t^2, one column per case
    l, lam, E, R = (np.asarray(v, float) for v in (l, lam, E, R))
    t = np.linspace(5e-4, 1, 2*N+1)[:, None]
    H = 2*(t[1, 0]-t[0, 0])
    r, A = R*t*t, 2*R*t
    B = A*(l*(l+1)/r**2 + 2*(-1+r_vs(r, lam))/r - 2*E)
    zc, r1 = 1+lam*(Z-1), r[0]
    u = r1**(l+1)*(1-zc*r1/(l+1))
    p = r1**l*(l+1-zc*r1*(l+2)/(l+1))
    U = np.empty((N+1, len(E)))
    U[0] = u
    for i in range(N):
        j = 2*i
        a1, b1 = A[j]*p, B[j]*u
        a2, b2 = A[j+1]*(p+0.5*H*b1), B[j+1]*(u+0.5*H*a1)
        a3, b3 = A[j+1]*(p+0.5*H*b2), B[j+1]*(u+0.5*H*a2)
        a4, b4 = A[j+2]*(p+H*b3), B[j+2]*(u+H*a3)
        u = u+H/6*(a1+2*a2+2*a3+a4)
        p = p+H/6*(b1+2*b2+2*b3+b4)
        U[i+1] = u
    return r[::2], U, p

def nodes(r, u):
    i = np.nonzero(np.signbit(u[1:]) != np.signbit(u[:-1]))[0]
    return r[i]-u[i]*(r[i+1]-r[i])/(u[i+1]-u[i])

print(f"Z = {Z:.0f}, r0 = {R0:.1f} bohr, levels per series = {NLEV}")
# Wronskian of f and g
for l in range(3):
    for r in (0.3, 2.0, 15.0):
        x = np.sqrt(8*r)
        m = 2*l+1
        w = x*(jv(m, x)*yvp(m, x)-jvp(m, x)*yv(m, x))
        assert abs(w-2/pi) < 1e-11
print(f"Wronskian of f,g = {w:.8f} 1/bohr")

# decaying Whittaker function against its large-nu form
for l in range(3):
    err = []
    for nu in (60.3, 120.3):
        be = pi*(nu-l)
        e = 0.0
        for r in (1.0, 3.0, 7.0):
            f, g = fg(l, r)
            lhs = mp.re(mp.whitw(nu, l+0.5, 2*r/nu))*mp.mpf(nu)**(l+1)/mp.gamma(nu+l+1)
            e = max(e, abs(float(lhs)+f*np.cos(be)+g*np.sin(be))/np.hypot(f, g))
        err.append(e)
    assert err[0] < 5e-3 and 3.5 < err[0]/err[1] < 4.5
    print(f"l={l}: Whittaker limit error {err[0]:.2e} (nu=60.3), {err[1]:.2e} (nu=120.3)")

idx = np.arange(NLEV)
nu_h = [(-2*levels(l, 0.0))**-0.5 for l in range(3)]
dev = max(np.max(abs(nu_h[l]-(idx+l+1))) for l in range(3))
assert dev < 1e-5
print(f"hydrogen check: max |nu - n| = {dev:.1e}")

mu_s = mu_phase(0, 1.0)
lam_twin = brentq(lambda x: mu_phase(0, x)-(mu_s-1), 0.05, 1.0, xtol=1e-10)
print(f"twin strength lam' = {lam_twin:.6f}")
cases = [(0, -0.2), (0, 0.25), (0, 0.5), (0, lam_twin), (0, 1.0), (1, 1.0), (2, 1.0)]
En = [levels(l, lam) for l, lam in cases]
nus = [(-2*e)**-0.5 for e in En]

# the diagonalization index is the node number
probe = (5, 12, 19)
cols = [(l, lam, 0.0, 60.0) for l, lam in cases]
cols += [(l, lam, En[c][i], 2*nus[c][i]**2) for c, (l, lam) in enumerate(cases) for i in probe]
rg, U, _ = outward(*np.array(cols).T)
for c in range(len(cases)):
    for q, i in enumerate(probe):
        col = len(cases)+3*c+q
        assert len(nodes(rg[:, col], U[:, col])) == i

fits, mus = [], []
for c, (l, lam) in enumerate(cases):
    fit = np.polyfit(En[c][-10:], (idx+l+1-nus[c])[-10:], 3)
    m_lev, m_ph = fit[-1], mu_phase(l, lam)
    ru, rf = nodes(rg[:, c], U[:, c]), jn_zeros(2*l+1, 4)**2/8
    excess = [int(np.sum(ru < rf[j-1]))-j for j in (2, 3, 4)]
    between = ru[(ru > rf[2]) & (ru < rf[3])]
    assert len(between) == 1
    f, g = fg(l, between[0])
    m_nod = excess[1]+1-(np.arctan2(f, -g) % pi)/pi
    fl = int(np.floor(m_lev))
    assert abs(m_lev-m_ph) < 1e-4 and abs(m_nod-m_ph) < 1e-4
    assert excess == [fl]*3
    f, g = fg(l, R0)
    nf0 = int(np.sum(rf < R0))
    phi0 = nf0+(np.arctan2(f, -g) % pi)/pi
    nu0 = int(np.sum(ru < R0))
    assert nu0 == int(np.floor(phi0+m_ph)) and nu0-nf0 in (fl, fl+1)
    cnt = [(int(np.sum(nus[c] < v)), int(np.sum(nu_h[l] < v))) for v in (12.001, 11.999)]
    assert cnt[0][0]-cnt[0][1] == fl and cnt[1][0]-cnt[1][1] == fl+1
    fits.append(fit)
    mus.append(m_ph)
    print(f"l={l} lam={lam:.4f}: mu levels {m_lev:.5f}, phase {m_ph:.5f}, nodes {m_nod:.5f}, floor {fl}")
    print(f"  nodes to r0: u {nu0}, f {nf0}, phi0/pi {phi0:.4f}; f node 3 at {rf[2]:.3f} bohr:"
          f" u has {excess[1]+3}, next u node {between[0]:.3f} bohr")
    print(f"  levels (model,H): nu<12.001 {cnt[0]}, nu<11.999 {cnt[1]};"
          f" below lowest H level {int(np.sum(nus[c] < l+1))}")
assert np.all(np.diff(mus[:5][:3]+[mus[4]]) > 0) and mus[0] < 0

# twin potentials: high levels that approach each other as nu^-2, one node fewer
full, twin = nus[4], nus[3]
print("nu, s, lam=1,  n_r=0..7: "+" ".join(f"{v:.4f}" for v in full[:8]))
print("nu, s, lam',   n_r=0..7: "+" ".join(f"{v:.4f}" for v in twin[:8]))
gap = {i: full[i]-twin[i-1] for i in (9, 14, 19)}
for i in gap:
    print(f"nu(lam=1,n_r={i}) = {full[i]:.5f}, nu(lam',n_r={i-1}) = {twin[i-1]:.5f},"
          f" gap*nu^2 = {gap[i]*full[i]**2:.4f}")
assert abs(gap[19]) < 2e-3
assert abs(gap[14]*full[14]**2/(gap[19]*full[19]**2)-1) < 0.1
shift = int(round(mu_s))
print(f"s level n_r=9: E = {En[4][9]:.7f} hartree = {En[4][9]*HARTREE_EV:.5f} eV")
print(f"  node numbering n = 10: mu_n = {10-full[9]:.5f}")
print(f"  nearest-integer numbering n = {10-shift}: mu_n = {10-shift-full[9]:.5f},"
      f" limit {mu_s-shift:.5f}")

# s-wave continuum phase: continuity in k against node counting
ks = np.geomspace(400.0, 0.05, 20)
nk = len(ks)
rg, U, P = outward(np.zeros(2*nk), np.r_[np.ones(nk), np.zeros(nk)],
                   np.r_[ks, ks]**2/2, np.full(2*nk, R0))
raw, by_nodes = [], []
for i, k in enumerate(ks):
    eta, rho = -1/k, k*R0
    F0, F1, G0, G1 = (float(mp.re(fn(L, eta, rho)))
                      for fn in (mp.coulombf, mp.coulombg) for L in (0, 1))
    S, Rr = 1/rho+eta, np.sqrt(1+eta*eta)
    Fp, Gp = k*(S*F0-Rr*F1), k*(S*G0-Rr*G1)
    assert abs((Fp*G0-F0*Gp)/k-1) < 1e-8
    u, p = U[-1, i], P[i]
    d = np.arctan2(u*Fp-p*F0, p*G0-u*Gp)
    ph = np.arctan2(F0, G0) % pi
    n_u = len(nodes(rg[:, i], U[:, i]))
    n_f = len(nodes(rg[:, nk+i], U[:, nk+i]))
    raw.append(d)
    by_nodes.append(pi*(n_u-n_f)+(ph+d) % pi-ph)
delta = np.unwrap(raw)
assert np.max(abs(np.diff(delta))) < 2.0
assert np.max(abs(delta-np.array(by_nodes))) < 1e-9
born = (Z-1)/ks[0]*(np.log(2*ks[0]*R0)+np.euler_gamma-1.5)
assert abs(delta[0]-born) < 2e-3
f, g = fg(0, R0)
nrm = np.sqrt(2/(pi*ks[-1]))
assert abs(nrm*F0-f) < 5e-3 and abs(nrm*G0+g) < 5e-3
cont = np.polyval(fits[4], ks[-1]**2/2)
assert abs(delta[-1]/pi-cont) < 5e-4
print(f"k = {ks[0]:.0f} 1/bohr: delta = {delta[0]:.5f} rad, Born {born:.5f} rad")
for i in (0, 4, 8, 10, 12, 15, 19):
    print(f"k = {ks[i]:9.4f} 1/bohr: delta/pi = {delta[i]/pi:.5f}")
print(f"at r0, k=0.05: scaled F {nrm*F0:.5f}, f {f:.5f}; scaled G {nrm*G0:.5f}, -g {-g:.5f}")
print(f"level fit continued to E = {ks[-1]**2/2:.5f} hartree: mu = {cont:.5f};"
      f" slope {fits[4][-2]:.4f} 1/hartree")
print("every check passed")
```

Running it gives:

```
Z = 20, r0 = 2.0 bohr, levels per series = 20
Wronskian of f,g = 0.63661977 1/bohr
l=0: Whittaker limit error 1.17e-03 (nu=60.3), 2.94e-04 (nu=120.3)
l=1: Whittaker limit error 1.40e-03 (nu=60.3), 3.51e-04 (nu=120.3)
l=2: Whittaker limit error 1.06e-03 (nu=60.3), 2.66e-04 (nu=120.3)
hydrogen check: max |nu - n| = 4.3e-10
twin strength lam' = 0.502673
l=0 lam=-0.2000: mu levels -0.51824, phase -0.51824, nodes -0.51824, floor -1
  nodes to r0: u 0, f 1, phi0/pi 1.0524; f node 3 at 12.937 bohr: u has 2, next u node 17.425 bohr
  levels (model,H): nu<12.001 (11, 12), nu<11.999 (11, 11); below lowest H level 0
l=0 lam=0.2500: mu levels 1.03779, phase 1.03779, nodes 1.03779, floor 1
  nodes to r0: u 2, f 1, phi0/pi 1.0524; f node 3 at 12.937 bohr: u has 4, next u node 21.796 bohr
  levels (model,H): nu<12.001 (13, 12), nu<11.999 (13, 11); below lowest H level 2
l=0 lam=0.5000: mu levels 1.65479, phase 1.65479, nodes 1.65479, floor 1
  nodes to r0: u 2, f 1, phi0/pi 1.0524; f node 3 at 12.937 bohr: u has 4, next u node 15.853 bohr
  levels (model,H): nu<12.001 (13, 12), nu<11.999 (13, 11); below lowest H level 2
l=0 lam=0.5027: mu levels 1.66353, phase 1.66353, nodes 1.66353, floor 1
  nodes to r0: u 2, f 1, phi0/pi 1.0524; f node 3 at 12.937 bohr: u has 4, next u node 15.775 bohr
  levels (model,H): nu<12.001 (13, 12), nu<11.999 (13, 11); below lowest H level 2
l=0 lam=1.0000: mu levels 2.66353, phase 2.66353, nodes 2.66353, floor 2
  nodes to r0: u 3, f 1, phi0/pi 1.0524; f node 3 at 12.937 bohr: u has 5, next u node 15.775 bohr
  levels (model,H): nu<12.001 (14, 12), nu<11.999 (14, 11); below lowest H level 3
l=1 lam=1.0000: mu levels 2.22664, phase 2.22664, nodes 2.22664, floor 2
  nodes to r0: u 2, f 0, phi0/pi 0.3726; f node 3 at 21.174 bohr: u has 5, next u node 30.027 bohr
  levels (model,H): nu<12.001 (13, 11), nu<11.999 (13, 10); below lowest H level 3
l=2 lam=1.0000: mu levels 1.02812, phase 1.02812, nodes 1.02812, floor 1
  nodes to r0: u 1, f 0, phi0/pi 0.0524; f node 3 at 30.812 bohr: u has 4, next u node 44.597 bohr
  levels (model,H): nu<12.001 (11, 10), nu<11.999 (11, 9); below lowest H level 2
nu, s, lam=1,  n_r=0..7: 0.0525 0.1242 0.2765 1.2860 2.3221 3.3296 4.3324 5.3338
nu, s, lam',   n_r=0..7: 0.1038 0.2947 1.3024 2.3263 3.3316 4.3336 5.3346 6.3351
nu(lam=1,n_r=9) = 7.33506, nu(lam',n_r=8) = 7.33546, gap*nu^2 = -0.0217
nu(lam=1,n_r=14) = 12.33597, nu(lam',n_r=13) = 12.33611, gap*nu^2 = -0.0217
nu(lam=1,n_r=19) = 17.33622, nu(lam',n_r=18) = 17.33629, gap*nu^2 = -0.0216
s level n_r=9: E = -0.0092931 hartree = -0.25288 eV
  node numbering n = 10: mu_n = 2.66494
  nearest-integer numbering n = 7: mu_n = -0.33506, limit -0.33647
k = 400 1/bohr: delta = 0.30651 rad, Born 0.30661 rad
k =  400.0000 1/bohr: delta/pi = 0.09756
k =   60.3055 1/bohr: delta/pi = 0.45551
k =    9.0919 1/bohr: delta/pi = 1.54162
k =    3.5302 1/bohr: delta/pi = 2.16129
k =    1.3707 1/bohr: delta/pi = 2.54089
k =    0.3316 1/bohr: delta/pi = 2.65533
k =    0.0500 1/bohr: delta/pi = 2.66334
at r0, k=0.05: scaled F -0.13330, f -0.13209; scaled G -0.79513, -g -0.79585
level fit continued to E = 0.00125 hartree: mu = 2.66334; slope -0.1513 1/hartree
every check passed
```
